**Broyden mixing from stored vector pairs, compared with dense matrices**

The program tests the form \(G_m=G_0+\sum_i u_iv_i^T\) of Broyden's approximate inverse Jacobian, where \(u_m=s_m-G_{m-1}y_m\), \(s_m\) is a density step and \(y_m\) is the change of the residual \(F=n_{\rm out}-n\). Type 1 uses \(v_m=G_{m-1}^Ts_m/(s_m^TG_{m-1}y_m)\), and type 2 uses \(v_m=y_m/(y_m\cdot y_m)\). It asserts that the stored pairs reproduce dense matrices built with a numerical minimum-norm solver, both for a nonsymmetric \(G_0\) and for the history of a one-dimensional Hartree model. It also asserts that separate dense runs follow the same densities, that the single-family form of type 1 agrees, and that the determinant ratio and the collinearity of full steps hold. Further assertions cover the loss of the newest secant condition when the oldest pair is deleted, its recovery by rebuilding, and the growth rate of simple mixing beyond its stability limit. In the output, types 1 and 2 converge in 25 and 23 steps, and simple mixing with \(\alpha=0.2\) converges in 89. The densities of the pair and dense runs differ by at most \(1.2\times10^{-11}\) bohr\(^{-1}\).

## Check in Python

```python
# RESULT UNDER TEST
# Broyden's inverse Jacobian can be kept as G_m = G_0 + sum_i u_i v_i^T, with
#   u_m = s_m - G_(m-1) y_m,
#   type 1: v_m = G_(m-1)^T s_m / (s_m . G_(m-1) y_m),
#   type 2: v_m = y_m / (y_m . y_m),
# and then gives the same iterates as the dense N x N matrix method.
# Symbols: n density, F = n_out(n) - n residual, s density step,
# y change of F, G approximate inverse of J = dF/dn, alpha mixing parameter.
# Model: 4 electrons in a 1D harmonic trap, Hartree interaction only,
# Hartree atomic units, uniform grid.
import numpy as np

# ---------- storage-saving recursion ----------
def apply_inverse(g0, us, vs, vector):
    result = g0(vector)
    for u, v in zip(us, vs):
        result = result + u * (v @ vector)
    return result


def add_pair(kind, g0, g0_transposed, us, vs, s, y):
    u = s - apply_inverse(g0, us, vs, y)
    if kind == 1:
        # the transpose of the stored sum exchanges the roles of u and v
        left = apply_inverse(g0_transposed, vs, us, s)
        v = left / (left @ y)
    else:
        v = y / (y @ y)
    us.append(u)
    vs.append(v)


def build_pairs(kind, g0, g0_transposed, steps, changes):
    us, vs = [], []
    for s, y in zip(steps, changes):
        add_pair(kind, g0, g0_transposed, us, vs, s, y)
    return us, vs


# ---------- dense reference from the least-change definition ----------
def least_change(a, r):
    """Matrix E of smallest Frobenius norm with E a = r, found by SVD."""
    return np.linalg.lstsq(a[None, :], r[None, :], rcond=None)[0].T


def dense_inverse(kind, g0_matrix, steps, changes):
    if kind == 1:
        jac = np.linalg.inv(g0_matrix)
        for s, y in zip(steps, changes):
            jac = jac + least_change(s, y - jac @ s)
        return np.linalg.inv(jac)
    g = g0_matrix.copy()
    for s, y in zip(steps, changes):
        g = g + least_change(y, s - g @ y)
    return g


def relative_difference(a, b):
    return np.linalg.norm(a - b) / np.linalg.norm(b)


# ---------- test with a nonsymmetric starting matrix ----------
rng = np.random.default_rng(7)
size = 12
true_jac = -(np.eye(size) + 0.05 * rng.standard_normal((size, size)))
start_g = -(0.5 * np.eye(size) + 0.02 * rng.standard_normal((size, size)))
test_s = [rng.standard_normal(size) for _ in range(5)]
test_y = [true_jac @ s for s in test_s]
small_errors = {}
for kind in (1, 2):
    us, vs = build_pairs(kind, lambda z: start_g @ z,
                         lambda z: start_g.T @ z, test_s, test_y)
    stored = start_g + np.array(us).T @ np.array(vs)
    dense = dense_inverse(kind, start_g, test_s, test_y)
    small_errors[kind] = relative_difference(stored, dense)
    assert small_errors[kind] < 1e-10
jac0 = np.linalg.inv(start_g)
jac1 = jac0 + least_change(test_s[0], test_y[0] - jac0 @ test_s[0])
det_ratio = np.linalg.det(jac1) / np.linalg.det(jac0)
det_formula = (test_s[0] @ start_g @ test_y[0]) / (test_s[0] @ test_s[0])
assert abs(det_ratio - det_formula) < 1e-10

# ---------- SCF model ----------
points, half_box, omega, electrons = 161, 8.0, 0.5, 4
alpha, tolerance, max_steps = 0.2, 1e-10, 100
x = np.linspace(-half_box, half_box, points)
h = x[1] - x[0]
kinetic = (np.eye(points) - 0.5 * np.eye(points, k=1)
           - 0.5 * np.eye(points, k=-1)) / h**2
trap = 0.5 * omega**2 * x**2
coulomb = h / np.sqrt((x[:, None] - x[None, :])**2 + 1.0)


def solve_orbitals(n):
    return np.linalg.eigh(kinetic + np.diag(trap + coulomb @ n))


def residual(n):
    orbitals = solve_orbitals(n)[1][:, :electrons // 2]
    return 2.0 * np.sum(orbitals**2, axis=1) / h - n


def norm(f):
    return np.sqrt(h * (f @ f))


start = np.exp(-(x - 1.0)**2 / 4.0)
start *= electrons / (h * start.sum())


def g0_scalar(z):
    return -alpha * z


def run_pairs(kind):
    n, f = start.copy(), residual(start)
    us, vs, steps, changes = [], [], [], []
    densities, residuals = [n], [f]
    while norm(f) > tolerance and len(steps) < max_steps:
        s = -apply_inverse(g0_scalar, us, vs, f)
        n = n + s
        f_new = residual(n)
        y = f_new - f
        add_pair(kind, g0_scalar, g0_scalar, us, vs, s, y)
        steps.append(s)
        changes.append(y)
        densities.append(n)
        residuals.append(f_new)
        f = f_new
    return dict(us=us, vs=vs, steps=steps, changes=changes,
                densities=densities, residuals=residuals)


def run_dense(kind):
    n, f = start.copy(), residual(start)
    g = -alpha * np.eye(points)
    jac = -np.eye(points) / alpha
    densities = [n]
    while norm(f) > tolerance and len(densities) <= max_steps:
        s = -np.linalg.solve(jac, f) if kind == 1 else -g @ f
        n = n + s
        f_new = residual(n)
        y = f_new - f
        if kind == 1:
            jac = jac + least_change(s, y - jac @ s)
        else:
            g = g + least_change(y, s - g @ y)
        densities.append(n)
        f = f_new
    return densities


def run_single_family():
    """Type 1 with full steps, storing only the density steps."""
    n, f = start.copy(), residual(start)
    steps, densities = [alpha * f], [n]
    while len(densities) <= max_steps:
        n = n + steps[-1]
        f = residual(n)
        densities.append(n)
        if norm(f) <= tolerance:
            break
        w = alpha * f
        for old, following in zip(steps[:-1], steps[1:]):
            w = w + following * (old @ w) / (old @ old)
        last = steps[-1]
        steps.append(w / (1.0 - (last @ w) / (last @ last)))
    return densities


def trajectory_difference(first, second):
    return max(np.max(np.abs(a - b)) for a, b in zip(first, second))


runs, matrix_errors, path_errors, collinearity = {}, {}, {}, {}
for kind in (1, 2):
    run = run_pairs(kind)
    runs[kind] = run
    assert norm(run["residuals"][-1]) <= tolerance
    stored = (-alpha * np.eye(points)
              + np.array(run["us"]).T @ np.array(run["vs"]))
    dense = dense_inverse(kind, -alpha * np.eye(points),
                          run["steps"], run["changes"])
    matrix_errors[kind] = relative_difference(stored, dense)
    assert matrix_errors[kind] < 1e-8
    dense_path = run_dense(kind)
    assert len(dense_path) == len(run["densities"])
    path_errors[kind] = trajectory_difference(run["densities"], dense_path)
    # rounding differences are amplified a little by the nonlinear map
    assert path_errors[kind] < 1e-8
    worst = 0.0
    for k in range(len(run["steps"]) - 1):
        factor = 1.0 - run["vs"][k] @ run["residuals"][k + 1]
        worst = max(worst, relative_difference(factor * run["us"][k],
                                               run["steps"][k + 1]))
    collinearity[kind] = worst
    assert worst < 1e-6

single_path = run_single_family()
assert len(single_path) == len(runs[1]["densities"])
single_error = trajectory_difference(single_path, runs[1]["densities"])
assert single_error < 1e-8

# ---------- secant conditions and history truncation, type 2 ----------
run = runs[2]
us, vs, steps, changes = (run[key] for key in ("us", "vs", "steps", "changes"))
newest, previous, dropped = [], [], []
for m in range(2, len(steps) + 1):
    s, y = steps[m - 1], changes[m - 1]
    newest.append(relative_difference(
        apply_inverse(g0_scalar, us[:m], vs[:m], y), s))
    previous.append(relative_difference(
        apply_inverse(g0_scalar, us[:m], vs[:m], changes[m - 2]),
        steps[m - 2]))
    dropped.append(relative_difference(
        apply_inverse(g0_scalar, us[1:m], vs[1:m], y), s))
assert max(newest) < 1e-9
assert max(previous) > 1e-3
assert max(dropped) > 1e-3
window = 4
window_us, window_vs = build_pairs(2, g0_scalar, g0_scalar,
                                   steps[-window:], changes[-window:])
rebuilt = relative_difference(
    apply_inverse(g0_scalar, window_us, window_vs, changes[-1]), steps[-1])
assert rebuilt < 1e-9

# ---------- simple mixing and its stability limit ----------
solution = runs[2]["densities"][-1]
delta = 1e-3
jacobian = np.empty((points, points))
for j in range(points):
    bump = np.zeros(points)
    bump[j] = delta
    jacobian[:, j] = (residual(solution + bump)
                      - residual(solution - bump)) / (2 * delta)
eigenvalues = np.linalg.eigvals(-jacobian)
assert np.max(np.abs(eigenvalues.imag)) < 1e-3
assert np.min(eigenvalues.real) > 0
eps_min, eps_max = eigenvalues.real.min(), eigenvalues.real.max()
alpha_limit = 2.0 / eps_max

n, f = start.copy(), residual(start)
simple_norms = [norm(f)]
while simple_norms[-1] > tolerance and len(simple_norms) <= 400:
    n = n + alpha * f
    f = residual(n)
    simple_norms.append(norm(f))
simple_converged = simple_norms[-1] <= tolerance
assert simple_converged == (alpha < alpha_limit)
simple_ratio = simple_norms[-1] / simple_norms[-2]
simple_bound = np.max(np.abs(1.0 - alpha * eigenvalues))
if simple_converged:
    assert simple_ratio < simple_bound + 0.01
    assert np.max(np.abs(n - solution)) < 1e-8
for kind in (1, 2):
    assert len(runs[kind]["steps"]) < len(simple_norms) - 1
assert np.max(np.abs(runs[1]["densities"][-1] - solution)) < 1e-8

alpha_unstable = 1.3 * alpha_limit
trial = solution + 1e-9 * (1.0 + x) * np.exp(-x**2 / 4.0)
growth_norms = []
for _ in range(25):
    f = residual(trial)
    growth_norms.append(norm(f))
    trial = trial + alpha_unstable * f
growth = growth_norms[-1] / growth_norms[-2]
growth_expected = abs(1.0 - alpha_unstable * eps_max)
assert abs(growth / growth_expected - 1.0) < 0.02

charge_error = max(abs(h * d.sum() - electrons)
                   for kind in (1, 2) for d in runs[kind]["densities"])
assert charge_error < 1e-9

# ---------- output ----------
levels = solve_orbitals(solution)[0]
print(f"grid points {points}, spacing {h:.3f} bohr, box +-{half_box:.1f} bohr")
print(f"electrons {electrons}, trap frequency {omega} hartree, alpha {alpha}")
print(f"residual-norm tolerance {tolerance:.0e} bohr^-1/2")
print("three lowest levels (hartree):", np.round(levels[:3], 5))
print(f"gap between levels 2 and 3: {levels[2] - levels[1]:.5f} hartree")
print(f"eigenvalues of -J: min {eps_min:.4f}, max {eps_max:.4f}")
print(f"simple-mixing limit 2/eps_max: {alpha_limit:.4f}")
print(f"growth per step at alpha {alpha_unstable:.4f}: "
      f"measured {growth:.4f}, predicted {growth_expected:.4f}")
print(f"simple mixing: converged {simple_converged}, "
      f"steps {len(simple_norms) - 1}")
print(f"simple mixing last residual ratio {simple_ratio:.4f}, "
      f"linear bound {simple_bound:.4f}")
for kind in (1, 2):
    print(f"Broyden type {kind}: steps {len(runs[kind]['steps'])}")
print("residual norms (bohr^-1/2): step, type 1, type 2, simple")
longest = max(len(runs[kind]["residuals"]) for kind in (1, 2))
for k in range(0, min(longest, 40), 2):
    cells = [f"{norm(runs[kind]['residuals'][k]):.2e}"
             if k < len(runs[kind]["residuals"]) else "done"
             for kind in (1, 2)]
    simple_cell = f"{simple_norms[k]:.2e}" if k < len(simple_norms) else "done"
    print(f"{k:3d}  {cells[0]:>8}  {cells[1]:>8}  {simple_cell:>8}")
for kind in (1, 2):
    print(f"final residual type {kind}: "
          f"{norm(runs[kind]['residuals'][-1]):.2e} bohr^-1/2")
print("first update, type 2 (norms in bohr^-1/2):")
print(f"  |s1| {norm(steps[0]):.5f}, |y1| {norm(changes[0]):.5f}, "
      f"|u1| {norm(us[0]):.5f}")
print(f"  v1.F1 {vs[0] @ run['residuals'][1]:.5f}, |s2| {norm(steps[1]):.5f}")
for kind in (1, 2):
    print(f"type {kind} matrix rel. difference: nonsymmetric G0 "
          f"{small_errors[kind]:.1e}, SCF {matrix_errors[kind]:.1e}")
    print(f"type {kind} max density difference from dense run: "
          f"{path_errors[kind]:.1e} bohr^-1")
print(f"collinearity rel. error: type 1 {collinearity[1]:.1e}, "
      f"type 2 {collinearity[2]:.1e}")
print(f"single-family max density difference: {single_error:.1e} bohr^-1")
print(f"determinant ratio: direct {det_ratio:.6f}, formula {det_formula:.6f}")
print("largest relative secant errors, type 2:")
print(f"  newest {max(newest):.1e}, previous {max(previous):.3f}, "
      f"newest after dropping pair 1 {max(dropped):.3f}")
print(f"  newest after rebuilding from last {window} (s,y): {rebuilt:.1e}")
print(f"largest electron-number error: {charge_error:.1e}")
pairs_used = len(steps) - 1
print(f"type 2 pairs used in last step: {pairs_used}")
print(f"stored numbers: pairs {2 * pairs_used * points}, dense {points**2}")
large = 100**3
print(f"{large} points, 8-byte numbers: pairs "
      f"{2 * pairs_used * large * 8 / 1e9:.3f} GB, "
      f"dense {large**2 * 8 / 1e12:.1f} TB")
print("ALL CHECKS PASSED")
```

Running it gives:

```
grid points 161, spacing 0.100 bohr, box +-8.0 bohr
electrons 4, trap frequency 0.5 hartree, alpha 0.2
residual-norm tolerance 1e-10 bohr^-1/2
three lowest levels (hartree): [2.56459 2.85778 3.16285]
gap between levels 2 and 3: 0.30506 hartree
eigenvalues of -J: min 1.0000, max 2.7854
simple-mixing limit 2/eps_max: 0.7180
growth per step at alpha 0.9335: measured 1.6000, predicted 1.6000
simple mixing: converged True, steps 89
simple mixing last residual ratio 0.7963, linear bound 0.8000
Broyden type 1: steps 25
Broyden type 2: steps 23
residual norms (bohr^-1/2): step, type 1, type 2, simple
  0  1.86e+00  1.86e+00  1.86e+00
  2  3.90e-01  3.89e-01  5.71e-01
  4  3.90e-02  4.70e-02  2.81e-01
  6  1.23e-02  1.24e-02  1.53e-01
  8  1.48e-03  1.09e-03  8.46e-02
 10  4.35e-04  2.37e-04  4.68e-02
 12  9.51e-05  9.28e-05  2.60e-02
 14  6.95e-06  5.43e-06  1.44e-02
 16  1.20e-06  7.67e-08  8.02e-03
 18  6.41e-08  1.85e-08  4.48e-03
 20  2.15e-08  6.47e-10  2.51e-03
 22  3.23e-10  2.67e-10  1.41e-03
 24  1.54e-10      done  7.97e-04
final residual type 1: 8.45e-11 bohr^-1/2
final residual type 2: 5.31e-12 bohr^-1/2
first update, type 2 (norms in bohr^-1/2):
  |s1| 0.37205, |y1| 0.94232, |u1| 0.19745
  v1.F1 -0.89969, |s2| 0.37510
type 1 matrix rel. difference: nonsymmetric G0 3.1e-16, SCF 6.3e-16
type 1 max density difference from dense run: 1.2e-11 bohr^-1
type 2 matrix rel. difference: nonsymmetric G0 1.5e-16, SCF 2.2e-16
type 2 max density difference from dense run: 2.5e-13 bohr^-1
collinearity rel. error: type 1 2.7e-15, type 2 9.7e-15
single-family max density difference: 5.1e-12 bohr^-1
determinant ratio: direct 0.473163, formula 0.473163
largest relative secant errors, type 2:
  newest 1.7e-16, previous 0.376, newest after dropping pair 1 0.442
  newest after rebuilding from last 4 (s,y): 0.0e+00
largest electron-number error: 2.2e-15
type 2 pairs used in last step: 22
stored numbers: pairs 7084, dense 25921
1000000 points, 8-byte numbers: pairs 0.352 GB, dense 8.0 TB
ALL CHECKS PASSED
```
